\section*{Error propagation and resolution limit of transfer-length extraction}

The transfer length method (TLM) obtains the specific contact resistivity $\rho_c$ from the resistances of several gaps between identical contacts. This entry states how a common gap error and random errors pass into $\rho_c$, and which values of $\rho_c$ a bounded gap error leaves distinguishable from zero. The proofs follow the statements.

\subsection*{Premises and conventions}

\textbf{Film and contacts.} A conducting film of uniform sheet resistance $R_{sh}$ lies in the gaps and under the contacts, with the same $R_{sh}$ in both places. All contacts have width $W$, length $L$ and specific contact resistivity $\rho_c>0$. The metal of each contact is an equipotential. The current in the film flows along the length direction, and the current density from film to metal is the local potential difference divided by $\rho_c$. The transfer length is
\begin{equation}
L_T=\sqrt{\rho_c/R_{sh}} .
\label{eq:LT}
\end{equation}
The contacts are long: the limit $L/L_T\to\infty$ is taken for the contact resistance $R_c$. The product $R_cW$ is written $r$.

\textbf{Gaps.} There are $n\ge 2$ gaps with recorded lengths $d_i$, not all equal. The true lengths are
\begin{equation}
d_i^{\,\mathrm{true}}=d_i+\delta+g_i .
\label{eq:gap}
\end{equation}
The systematic error $\delta$ is common to all gaps, and $\delta>0$ means that the true gaps are longer than recorded. The $g_i$ are random gap errors.

\textbf{Readings.} The width is known, and each measured resistance is multiplied by it. The resulting reading $Y_i$ has a random error $e_i$. All $g_i$ and $e_i$ are independent and have zero mean, with variances $\sigma_g^2$ and $\sigma_e^2$. The recorded $d_i$ are fixed numbers.

\textbf{Fit.} A straight line $A+Bd$ is fitted to the points $(d_i,Y_i)$ by unweighted least squares. The extracted quantities are
\begin{equation}
\hat r=\frac{A}{2},\qquad \hat L_T=\frac{A}{2B},\qquad \hat\rho_c=\frac{A^2}{4B}.
\label{eq:est}
\end{equation}
The length $\hat L_T$ keeps the sign of the intercept $A$. The abbreviations
\begin{equation}
\bar d=\frac1n\sum_i d_i,\qquad u_i=d_i-\bar d,\qquad S=\sum_i u_i^2,\qquad \sigma^2=\sigma_e^2+R_{sh}^2\sigma_g^2
\label{eq:abbr}
\end{equation}
are used throughout. ``First order'' means that terms linear in $\delta$, $g_i$ and $e_i$ are kept and higher ones dropped.

\subsection*{Statements}

\textbf{1. Contact relation.} For long contacts
\begin{equation}
r=R_{sh}L_T,\qquad \rho_c=\frac{(R_cW)^2}{R_{sh}} .
\label{eq:contact}
\end{equation}

\textbf{2. Systematic gap error.} Without random errors the slope gives $R_{sh}$ unchanged, and
\begin{equation}
\hat r=r+\frac{R_{sh}\delta}{2},\qquad
\hat L_T=L_T+\frac{\delta}{2},\qquad
\hat\rho_c=\rho_c\left(1+\frac{\delta}{2L_T}\right)^2 .
\label{eq:sys}
\end{equation}
To first order the relative error is
\begin{equation}
\frac{\hat\rho_c-\rho_c}{\rho_c}=\frac{\delta}{L_T}.
\label{eq:first}
\end{equation}

\textbf{3. Resolution limit.} Let the gap error be known to obey $|\delta|\le\Delta$, with no random errors. Then three thresholds hold.

(a) The data are compatible with arbitrarily small $\rho_c$ if and only if the extracted value satisfies
\begin{equation}
\hat\rho_c\le \frac{R_{sh}\Delta^2}{4}.
\label{eq:limapp}
\end{equation}

(b) The data exclude arbitrarily small $\rho_c$ for every admissible $\delta$ if and only if the true value satisfies
\begin{equation}
\rho_c>R_{sh}\Delta^2 .
\label{eq:limtrue}
\end{equation}

(c) If the true value lies below $R_{sh}\Delta^2/4$, some admissible $\delta$ makes the intercept negative.

\textbf{4. Random errors.} The intercept and slope have
\begin{equation}
\mathrm{Var}\,A=\sigma^2\left(\frac1n+\frac{\bar d^{\,2}}{S}\right),\qquad
\mathrm{Var}\,B=\frac{\sigma^2}{S},\qquad
\mathrm{Cov}(A,B)=-\frac{\sigma^2\bar d}{S}.
\label{eq:cov}
\end{equation}
To first order the relative standard deviation of $\hat\rho_c$ is
\begin{equation}
\frac{\sigma_\rho}{\rho_c}=\frac{\sigma}{R_{sh}L_T}\sqrt{\frac1n+\frac{(\bar d+L_T)^2}{S}} .
\label{eq:rand}
\end{equation}

\textbf{5. Random limit.} Write $\sigma_A=\sqrt{\mathrm{Var}\,A}$ and let $\delta=0$. The true intercept equals $k$ standard deviations when
\begin{equation}
\rho_c=\frac{k^2\sigma_A^2}{4R_{sh}} .
\label{eq:randlim}
\end{equation}
For the evenly spaced ladder $d_i=ip$ with $i=1,\dots,n$,
\begin{equation}
\sigma_A^2=\sigma^2\,\frac{4n+2}{n(n-1)} .
\label{eq:ladder}
\end{equation}

\subsection*{Proof of statement 1}

Let $x$ run from the contact edge at the gap, $x=0$, to the far edge, $x=L$. Take the metal potential as zero. Let $V(x)$ be the film potential and $I(x)$ the film current in the direction of increasing $x$. Ohm's law in the film and charge conservation give
\begin{equation}
\frac{dV}{dx}=-\frac{R_{sh}}{W}I,\qquad \frac{dI}{dx}=-\frac{W}{\rho_c}V .
\label{eq:line}
\end{equation}
The second equation expresses that a strip of length $dx$ passes the current $VW\,dx/\rho_c$ into the metal. Differentiating the first equation and inserting the second yields
\begin{equation}
\frac{d^2V}{dx^2}=\frac{R_{sh}}{\rho_c}V=\frac{V}{L_T^2}.
\label{eq:ode}
\end{equation}
No current leaves the film at the far edge, so $I(L)=0$ and hence $V'(L)=0$. With $V(0)=V_0$ the solution is
\begin{equation}
V(x)=V_0\,\frac{\cosh[(L-x)/L_T]}{\cosh(L/L_T)} .
\label{eq:V}
\end{equation}
The current entering at $x=0$ follows from the first equation of (\ref{eq:line}):
\begin{equation}
I(0)=-\frac{W}{R_{sh}}V'(0)=\frac{WV_0}{R_{sh}L_T}\tanh\frac{L}{L_T}.
\label{eq:I0}
\end{equation}
The contact resistance is therefore
\begin{equation}
R_c=\frac{V_0}{I(0)}=\frac{R_{sh}L_T}{W}\coth\frac{L}{L_T}.
\label{eq:Rc}
\end{equation}
The hyperbolic factor exceeds one by
\begin{equation}
\coth\frac{L}{L_T}-1=\frac{2}{e^{2L/L_T}-1},
\label{eq:excess}
\end{equation}
which tends to zero for $L/L_T\to\infty$. In this limit $R_cW=R_{sh}L_T$. Squaring and using $L_T^2=\rho_c/R_{sh}$ gives $(R_cW)^2=R_{sh}\rho_c$, which is (\ref{eq:contact}).

The second contact of a pair carries the same current in the opposite sense. Equations (\ref{eq:line}) are linear, so reversing the signs of $V$ and $I$ gives the same $R_c$. The film in the gap adds in series its sheet resistance times length over width. The reading is thus
\begin{equation}
Y_i=2r+R_{sh}(d_i+\delta+g_i)+e_i .
\label{eq:model}
\end{equation}

\subsection*{Proof of statement 2}

Set $g_i=e_i=0$ in (\ref{eq:model}) and collect the constant terms:
\begin{equation}
Y_i=(2r+R_{sh}\delta)+R_{sh}d_i .
\label{eq:shift}
\end{equation}
All points lie on one straight line in the recorded gap. The sum of squared residuals is zero for this line, and it is positive for any other line because at least two of the $d_i$ differ. The fit therefore returns $B=R_{sh}$ and $A=2r+R_{sh}\delta$. Dividing $A$ by two gives $\hat r$, and dividing $\hat r$ by $B$ gives $\hat L_T=L_T+\delta/2$. Finally,
\begin{equation}
\hat\rho_c=R_{sh}\hat L_T^{\,2}
=R_{sh}L_T^2\left(1+\frac{\delta}{2L_T}\right)^2
=\rho_c\left(1+\frac{\delta}{L_T}+\frac{\delta^2}{4L_T^2}\right).
\label{eq:expand}
\end{equation}
The linear term is (\ref{eq:first}). The factor $1/2$ in the shift of $r$ comes from sharing the intercept between two contacts, and squaring $r$ supplies a factor 2 that cancels it.

The relative error of a gap $d$ is $\delta/d$. The first-order relative error of $\rho_c$ is larger than this by the factor $d/L_T$ whenever $L_T<d$.

\subsection*{Proof of statement 3}

By (\ref{eq:sys}), a true transfer length $L_T>0$ is compatible with the extracted $\hat L_T$ if and only if
\begin{equation}
|\hat L_T-L_T|\le\frac{\Delta}{2}.
\label{eq:compat}
\end{equation}
The data have arisen from some positive $L_T$, so $\hat L_T>-\Delta/2$.

\emph{Part (a).} If $\hat L_T>\Delta/2$, condition (\ref{eq:compat}) requires $L_T\ge\hat L_T-\Delta/2>0$, and small values are excluded. If $\hat L_T\le\Delta/2$, every sufficiently small positive $L_T$ satisfies (\ref{eq:compat}). Together with $\hat L_T>-\Delta/2$, the condition $\hat L_T\le\Delta/2$ is the same as $\hat L_T^{\,2}\le\Delta^2/4$. Multiplication by $R_{sh}$ gives (\ref{eq:limapp}). In this case the data supply the upper bound
\begin{equation}
\rho_c\le R_{sh}\left(\hat L_T+\frac{\Delta}{2}\right)^2
\label{eq:upper}
\end{equation}
and no positive lower bound.

\emph{Part (b).} For given $L_T$ the smallest extracted length is $L_T-\Delta/2$, reached at $\delta=-\Delta$. Part (a) shows that small values are excluded when the extracted length exceeds $\Delta/2$. This happens for every admissible $\delta$ if and only if
\begin{equation}
L_T-\frac{\Delta}{2}>\frac{\Delta}{2},\qquad\mbox{that is}\qquad L_T>\Delta .
\label{eq:partb}
\end{equation}
Squaring these positive lengths and multiplying by $R_{sh}$ gives (\ref{eq:limtrue}).

\emph{Part (c).} If $\rho_c<R_{sh}\Delta^2/4$, then $L_T<\Delta/2$. The admissible error $\delta=-\Delta$ gives $\hat L_T=L_T-\Delta/2<0$, and with $B=R_{sh}>0$ the intercept is negative. The square in $\hat\rho_c$ hides this sign, so the intercept itself has to be inspected.

The thresholds in (a) and (b) differ by a factor 4 because they refer to different quantities: the first to the value read from the fit, the second to the value present in the contact. At the threshold $L_T=\Delta$ the first-order error (\ref{eq:first}) has magnitude one at the ends of the admissible range. The full expression (\ref{eq:sys}) there gives relative errors of $+5/4$ and $-3/4$.

\subsection*{Proof of statement 4}

Put $\varepsilon_i=e_i+R_{sh}g_i$ and $a=2r=2R_{sh}L_T$. Equation (\ref{eq:model}) becomes
\begin{equation}
Y_i=a+R_{sh}\delta+R_{sh}d_i+\varepsilon_i .
\label{eq:noise}
\end{equation}
The $\varepsilon_i$ are independent with zero mean. Their variance is the sum of the variances of the independent parts, which is $\sigma^2$ of (\ref{eq:abbr}).

\emph{Estimators.} Setting the derivatives of $\sum_i(Y_i-A-Bd_i)^2$ with respect to $A$ and $B$ to zero gives
\begin{equation}
\sum_i(Y_i-A-Bd_i)=0,\qquad \sum_i d_i(Y_i-A-Bd_i)=0 .
\label{eq:normal}
\end{equation}
The first equation gives $A=\bar Y-B\bar d$, where $\bar Y$ is the mean reading. Subtracting $\bar d$ times the first equation from the second replaces the factor $d_i$ by $u_i$. With $A$ inserted and $\sum_i u_i=0$, this becomes $\sum_i u_iY_i=BS$. Hence
\begin{equation}
B=\frac1S\sum_i u_iY_i,\qquad A=\bar Y-B\bar d .
\label{eq:AB}
\end{equation}
The sum of squares is a convex function of $A$ and $B$, so this stationary point is its minimum.

\emph{Variances.} Insert (\ref{eq:noise}) and use $\sum_i u_i=0$ and $\sum_i u_id_i=S$. The deviations $\Delta B=B-R_{sh}$ and $\Delta A=A-a$ are
\begin{equation}
\Delta B=\frac1S\sum_i u_i\varepsilon_i,\qquad
\Delta A=R_{sh}\delta+\bar\varepsilon-\bar d\,\Delta B,
\label{eq:dev}
\end{equation}
with $\bar\varepsilon$ the mean of the $\varepsilon_i$. Independence gives
\begin{equation}
\mathrm{Var}\,\bar\varepsilon=\frac{\sigma^2}{n},\qquad
\mathrm{Var}\,\Delta B=\frac{\sigma^2}{S^2}\sum_i u_i^2=\frac{\sigma^2}{S},\qquad
\mathrm{Cov}(\bar\varepsilon,\Delta B)=\frac{\sigma^2}{nS}\sum_i u_i=0 .
\label{eq:parts}
\end{equation}
The constant $R_{sh}\delta$ does not enter a variance. Combining these with (\ref{eq:dev}) gives the three entries of (\ref{eq:cov}). The covariance is negative because a line that is too steep at the centre of the data meets the axis $d=0$ too low.

\emph{Propagation.} The logarithm of $\hat\rho_c=A^2/(4B)$ is $2\ln A-\ln B-\ln 4$ near the true $A=a>0$ and $B=R_{sh}>0$. Its first-order change is
\begin{equation}
\frac{\hat\rho_c-\rho_c}{\rho_c}=\frac{2\Delta A}{a}-\frac{\Delta B}{R_{sh}}
=\frac{\Delta A-L_T\Delta B}{R_{sh}L_T},
\label{eq:log}
\end{equation}
where $a=2R_{sh}L_T$ was used. Taking the variance of the middle expression gives
\begin{equation}
\frac{\sigma_\rho^2}{\rho_c^2}=\frac{4\,\mathrm{Var}\,A}{a^2}+\frac{\mathrm{Var}\,B}{R_{sh}^2}-\frac{4\,\mathrm{Cov}(A,B)}{aR_{sh}} .
\label{eq:three}
\end{equation}
The negative covariance makes the last term positive, so omitting it would understate the error. Inserting (\ref{eq:dev}) in the right-hand expression of (\ref{eq:log}) instead gives
\begin{equation}
\frac{\hat\rho_c-\rho_c}{\rho_c}=\frac{\delta}{L_T}+\frac{\bar\varepsilon-(\bar d+L_T)\Delta B}{R_{sh}L_T}.
\label{eq:total}
\end{equation}
The first term is the systematic error (\ref{eq:first}). The second has zero mean, and by (\ref{eq:parts}) its standard deviation is (\ref{eq:rand}). The random error of $\rho_c$ is thus set by the uncertainty of the fitted line extrapolated to $d=-L_T$.

\subsection*{Proof of statement 5}

Equation (\ref{eq:contact}) with $a=2r$ reads $\rho_c=a^2/(4R_{sh})$. Setting $a=k\sigma_A$ gives (\ref{eq:randlim}). Comparison with (\ref{eq:limapp}) shows that the length $k\sigma_A/R_{sh}$ takes the place of $\Delta$.

For the ladder $d_i=ip$, the sums of the first $n$ integers and of their squares give
\begin{equation}
\bar d=\frac{(n+1)p}{2},\qquad S=\frac{p^2n(n^2-1)}{12}.
\label{eq:sums}
\end{equation}
Therefore
\begin{equation}
\frac1n+\frac{\bar d^{\,2}}{S}=\frac1n+\frac{3(n+1)}{n(n-1)}=\frac{4n+2}{n(n-1)},
\label{eq:laddersum}
\end{equation}
which proves (\ref{eq:ladder}). At fixed $\sigma$ the intercept error does not depend on the pitch $p$. It tends to zero as $n$ grows, whereas the systematic shift $R_{sh}\delta$ of the intercept does not depend on $n$.

\subsection*{Numerical illustration: a model MoS$_2$ channel}

A model MoS$_2$ channel has $R_{sh}=10$ k$\Omega$ per square. Its 5 gaps form a ladder with a shortest gap and pitch of 100 nm, so the longest gap is 500 nm. The contacts have an assumed $\rho_c$ of 25 $\Omega\,\mu$m$^2$ and an assumed length of 500 nm.

Equations (\ref{eq:LT}) and (\ref{eq:contact}) give $L_T=50.0$ nm and $R_cW=500$ $\Omega\,\mu$m. The excess (\ref{eq:excess}) is below one millionth, so the long-contact form is used.

\textbf{Systematic part.} The common gap error has an assumed bound $\Delta$ of 10 nm. At $\delta=+\Delta$ the first-order relative error of $\rho_c$ is 0.200, and the full expression gives 0.210. At $\delta=-\Delta$ the full expression gives $-0.190$. The extracted value then lies between 20.2 and 30.2 $\Omega\,\mu$m$^2$.

The threshold (\ref{eq:limapp}) for the extracted value is 0.250 $\Omega\,\mu$m$^2$. The threshold (\ref{eq:limtrue}) for the true value is 1.00 $\Omega\,\mu$m$^2$. The model contact lies above both.

\textbf{Random part.} The assumed standard deviations are $\sigma_e$ of 50 $\Omega\,\mu$m for the readings and $\sigma_g$ of 3 nm for the individual gaps. They combine to $\sigma=58.3$ $\Omega\,\mu$m. With $\bar d=300$ nm, equation (\ref{eq:rand}) gives a relative standard deviation of 0.139, or 3.48 $\Omega\,\mu$m$^2$. Without the covariance term the result would be 0.124, which is too small.

Equation (\ref{eq:ladder}) gives $\sigma_A=61.2$ $\Omega\,\mu$m. For $k=2$ the random limit (\ref{eq:randlim}) is 0.374 $\Omega\,\mu$m$^2$, which also lies below the $\rho_c$ of the model contact.